# Depletion Width of a Schottky Contact on a Donor-Rich Oxide: a numerical check

```python
"""Depletion width of a Schottky contact on an n-type oxide.

Result under test: W = sqrt(2 eps V / (q N)), close to 15 nm for
N = 1e19 cm^-3 (donor density), V = 0.8 V (total band bending) and
relative permittivity 25. eps is the static permittivity, q the elementary
charge. u is the local upward band bending in volts, zero in the bulk.
The full Poisson equation with mobile electrons, random discrete donors,
tunnelling and image-force lowering are used to test and size the limits.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gamma

q, hbar = sc.e, sc.hbar
donors = 1e25                 # m^-3
bending = 0.8                 # V
eps_rel = 25.0
eps = eps_rel * sc.epsilon_0
mass_rel = 0.3                # rough typical electron mass
mass = mass_rel * sc.m_e
eps_fast_rel = 4.5            # rough high-frequency permittivity
breakdown = 4.0               # MV/cm, rough typical
temp, temp_hot = 300.0, 358.0
deep_level = 0.3              # eV below the band edge, deep-donor case
nm = 1e-9


def width(voltage, density=donors):
    return np.sqrt(2 * eps * voltage / (q * density))


def thermal_voltage(t):
    return sc.k * t / q


def band_density(t):
    return 2 * (2 * np.pi * mass * sc.k * t / sc.h**2) ** 1.5


y_grid = np.linspace(0, 7, 301)


def fermi(order, eta):
    """Normalised Fermi integral, with energy variable y squared."""
    eta = np.asarray(eta, dtype=float)[..., None]
    f = y_grid**(2 * order + 1) / (1 + np.exp(y_grid**2 - eta))
    return 2 * trapezoid(f, y_grid, axis=-1) / gamma(order + 1)


def bulk_eta(t):
    target = donors / band_density(t)
    return brentq(lambda e: float(fermi(0.5, e)) - target, -10, 20)


def effective_bending(voltage, t):
    eta = bulk_eta(t)
    ratio = float(fermi(1.5, eta) / fermi(0.5, eta))
    return voltage - thermal_voltage(t) * ratio


def solve_poisson(voltage, charge_fraction, length_nm, step_nm):
    """Damped Newton solution; returns x in nm and u in V."""
    x = np.linspace(0, length_nm, int(round(length_nm / step_nm)) + 1)
    h = x[1] - x[0]
    k = q * donors / eps * nm**2
    w = width(voltage) / nm
    u = voltage * np.clip(1 - x / w, 0, None)**2

    def residual(v):
        curvature = (v[:-2] - 2 * v[1:-1] + v[2:]) / h**2
        return curvature - k * charge_fraction(v[1:-1])

    for _ in range(100):
        r = residual(u)
        d = 1e-6
        slope = (charge_fraction(u[1:-1] + d)
                 - charge_fraction(u[1:-1] - d)) / (2 * d)
        bands = np.full((3, len(r)), 1 / h**2)
        bands[1] = -2 / h**2 - k * slope
        change = solve_banded((1, 1), bands, -r)
        if np.max(np.abs(change)) < 1e-9:
            u[1:-1] += change
            return x, u
        factor = 1.0
        while factor > 1e-6:
            trial = u.copy()
            trial[1:-1] += factor * change
            if np.linalg.norm(residual(trial)) < np.linalg.norm(r):
                break
            factor /= 2
        u = trial
    raise RuntimeError("Poisson solver did not converge")


# Depletion width and peak field
W = width(bending)
peak_field = 2 * bending / W
assert abs(W / nm - 15) < 0.5

# Full Poisson equation with Fermi-Dirac electrons, shallow donors
vt = thermal_voltage(temp)
eta0 = bulk_eta(temp)
n_bulk = float(fermi(0.5, eta0))


def shallow(u):
    return 1 - fermi(0.5, eta0 - u / vt) / n_bulk


grid_width = {}
for v in (bending, 10 * bending):
    x, u = solve_poisson(v, shallow, width(v) / nm + 35, 0.05)
    grid_width[v] = trapezoid(shallow(u), x)
    formula = width(effective_bending(v, temp)) / nm
    assert abs(grid_width[v] / formula - 1) < 1e-3
    if v == bending:
        grid_field = (u[0] - u[1]) / ((x[1] - x[0]) * nm)
        assert abs(grid_field / peak_field - 1) < 0.05
error_1 = 1 - grid_width[bending] * nm / W
error_10 = 1 - grid_width[10 * bending] * nm / width(10 * bending)
assert 0 < error_10 < 0.2 * error_1 < 0.01
W_hot = width(effective_bending(bending, temp_hot))

# Deep donors: almost all neutral in the bulk
nc = band_density(temp)


def ionised(gap, u):
    return 1 / (1 + 2 * np.exp((deep_level - gap - u) / vt))


gap0 = brentq(lambda g: ionised(g, 0.0) - nc / donors * np.exp(-g / vt),
              0, deep_level)


def deep(u):
    return ionised(gap0, u) - nc / donors * np.exp(-(gap0 + u) / vt)


v_deep = quad(deep, 0, bending, points=[deep_level - gap0])[0]
W_deep = width(v_deep)
x, u = solve_poisson(bending, deep, 400, 0.1)
assert abs(trapezoid(deep(u), x) * nm / W_deep - 1) < 3e-3

# Tunnelling through the parabolic barrier
E00 = hbar / 2 * np.sqrt(donors / (mass * eps))   # V


def exponent(energy):
    e = energy / bending
    root = np.sqrt(1 - e)
    return bending / E00 * (root - e * np.arccosh(1 / np.sqrt(e)))


def exponent_from_definition(energy):
    turn = W * (1 - np.sqrt(energy / bending))

    def kappa(x):
        height = bending * (1 - x / W)**2 - energy
        return np.sqrt(2 * mass * q * max(height, 0)) / hbar
    return 2 * quad(lambda s: kappa(s * turn) * turn, 0, 1)[0]


for energy in (1e-9, 0.2, 0.5):
    ref = exponent_from_definition(energy)
    assert abs(exponent(energy) / ref - 1) < 1e-4


def log_weight(energy):
    return (bending - energy) / vt - exponent(energy)


best = minimize_scalar(lambda e: -log_weight(e), method="bounded",
                       bounds=(1e-6, bending - 1e-6)).x
peak_energy = bending / np.cosh(E00 / vt)**2
assert abs(best - peak_energy) < 1e-3
tunnel = quad(lambda e: np.exp(log_weight(e)), 1e-9, bending,
              points=[peak_energy], limit=200)[0] / vt
current_ratio = 1 + tunnel

# Image-force lowering of the barrier top
lowering = {}
for er in (eps_rel, eps_fast_rel):
    e_im = er * sc.epsilon_0
    lowering[er] = np.sqrt(q * peak_field / (4 * np.pi * e_im))

    def barrier(x_nm):
        image = q / (16 * np.pi * e_im * x_nm * nm)
        return bending * (1 - x_nm * nm / W)**2 - image
    top = minimize_scalar(lambda s: -barrier(s), bounds=(0.05, 5),
                          method="bounded")
    assert abs((bending + top.fun) / lowering[er] - 1) < 0.03

# Random discrete donors, each spread as a sheet over the cell area
rng = np.random.default_rng(7)


def random_widths(side, samples=4000):
    area = side**2
    columns = int(2 * donors * area * W) + 40
    gaps = rng.exponential(1 / (donors * area), (samples, columns))
    position = np.cumsum(gaps, axis=1)
    potential = np.cumsum(position, axis=1) * q / (eps * area)
    assert np.all(potential[:, -1] > bending)
    edge = np.argmax(potential >= bending, axis=1)
    return position[np.arange(samples), edge]


def spread_formula(side):
    return 1 / np.sqrt(3 * donors * side**2 * W)


large = random_widths(40 * nm)
assert abs(large.mean() / W - 1) < 0.01
assert abs(large.std() / W / spread_formula(40 * nm) - 1) < 0.08
side = 10 * nm
small = random_widths(side)

field_MV = peak_field / 1e8
print(f"donor density: {donors / 1e6:.1e} cm^-3")
print(f"donor density in SI: {donors:.1e} m^-3")
print(f"band bending: {bending:.2f} V")
print(f"relative permittivity: {eps_rel:.1f}")
print(f"vacuum permittivity: {sc.epsilon_0:.4e} F/m")
print(f"static permittivity: {eps:.4e} F/m")
print(f"elementary charge: {q:.4e} C")
print(f"donor charge density: {q * donors:.4e} C/m^3")
print(f"width squared: {W**2:.4e} m^2")
print(f"depletion width: {W / nm:.2f} nm = {W:.3e} m")
print(f"peak field: {field_MV:.3f} MV/cm")
print(f"depletion charge: {q * donors * W * 100:.3f} uC/cm2")
print(f"width at doubled charge: {width(bending, 2*donors)/nm:.2f} nm")
print(f"temperature: {temp:.0f} K; hot case: {temp_hot:.0f} K")
print(f"thermal voltage at {temp:.0f} K: {vt * 1000:.2f} mV")
print(f"effective mass: {mass_rel:.2f} electron masses")
print(f"band density of states: {nc / 1e6:.2e} cm^-3")
print(f"bulk Fermi level above band edge: {eta0 * vt:.4f} eV")
v_eff = effective_bending(bending, temp)
print(f"effective bending, shallow donors: {v_eff:.4f} V")
print(f"width with mobile electrons: {width(v_eff) / nm:.2f} nm")
print(f"same from Poisson grid: {grid_width[bending]:.2f} nm")
print(f"width reduction at {bending:.1f} V: {100 * error_1:.2f} %")
print(f"width reduction at {10*bending:.1f} V: {100*error_10:.2f} %")
print(f"width with mobile electrons, hot: {W_hot / nm:.2f} nm")
print(f"deep donor depth: {deep_level:.2f} eV")
print(f"deep donors ionised in bulk: {100*ionised(gap0, 0):.3f} %")
print(f"effective bending, deep donors: {v_deep:.4f} V")
print(f"charge-equivalent width, deep donors: {W_deep / nm:.2f} nm")
print(f"tunnelling energy E00: {E00 * 1000:.2f} meV")
print(f"tunnelling exponent at band edge: {bending / E00:.2f}")
print(f"most probable energy above band edge: {peak_energy:.3f} eV")
print(f"total over thermionic current, no image force: {current_ratio:.2e}")
print(f"image lowering, static: {lowering[eps_rel]:.3f} eV")
print(f"high-frequency permittivity: {eps_fast_rel:.1f}")
print(f"image lowering, fast: {lowering[eps_fast_rel]:.3f} eV")
print(f"rough breakdown field: {breakdown:.1f} MV/cm")
print(f"peak field over breakdown field: {field_MV/breakdown:.2f}")
print(f"inverse cube root of donor density: {donors**(-1 / 3) / nm:.2f} nm")
print(f"cell side: {side / nm:.0f} nm")
print(f"mean donors in depleted cell: {donors * side**2 * W:.1f}")
print(f"width spread by formula: {100 * spread_formula(side):.1f} %")
print(f"width spread by sampling: {100 * small.std() / W:.1f} %")
print("all good")
```

Printed output:

```
donor density: 1.0e+19 cm^-3
donor density in SI: 1.0e+25 m^-3
band bending: 0.80 V
relative permittivity: 25.0
vacuum permittivity: 8.8542e-12 F/m
static permittivity: 2.2135e-10 F/m
elementary charge: 1.6022e-19 C
donor charge density: 1.6022e+06 C/m^3
width squared: 2.2105e-16 m^2
depletion width: 14.87 nm = 1.487e-08 m
peak field: 1.076 MV/cm
depletion charge: 2.382 uC/cm2
width at doubled charge: 10.51 nm
temperature: 300 K; hot case: 358 K
thermal voltage at 300 K: 25.85 mV
effective mass: 0.30 electron masses
band density of states: 4.12e+18 cm^-3
bulk Fermi level above band edge: 0.0444 eV
effective bending, shallow donors: 0.7635 V
width with mobile electrons: 14.53 nm
same from Poisson grid: 14.53 nm
width reduction at 0.8 V: 2.31 %
width reduction at 8.0 V: 0.23 %
width with mobile electrons, hot: 14.49 nm
deep donor depth: 0.30 eV
deep donors ionised in bulk: 0.137 %
effective bending, deep donors: 0.6295 V
charge-equivalent width, deep donors: 13.19 nm
tunnelling energy E00: 21.44 meV
tunnelling exponent at band edge: 37.32
most probable energy above band edge: 0.430 eV
total over thermionic current, no image force: 2.80e+03
image lowering, static: 0.079 eV
high-frequency permittivity: 4.5
image lowering, fast: 0.186 eV
rough breakdown field: 4.0 MV/cm
peak field over breakdown field: 0.27
inverse cube root of donor density: 4.64 nm
cell side: 10 nm
mean donors in depleted cell: 14.9
width spread by formula: 15.0 %
width spread by sampling: 15.6 %
all good
```
